# Apparent barrier heights and the image potential: what cancels, what remains: verification in Python

```python
"""
Apparent tunnelling barrier height with the image potential (Hartree units).

Result under test: with phi_A = (d ln I/dz)^2 / 8 and I ~ exp(-2 S),
  * a lowering g(x/z)/z with bounded g leaves no 1/z term in phi_A;
  * at large z the classical image potential between two metals leaves
    phi - 1/(2z), although the effective height is, to leading order,
    phi - [ln(16 phi z) + 1 - gamma]/(2z).
Symbols: phi work function, z distance between image planes, x position,
  S = integral of sqrt(2 (phi + V)) between turning points, kappa = sqrt(2 phi),
  phi_eff from S = z sqrt(2 phi_eff), alpha = z (phi - phi_eff).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import digamma

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
GAMMA = np.euler_gamma
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)

phi = 0.16          # work function, hartree
band_depth = 0.20   # Fermi level above band bottom, hartree
kappa = np.sqrt(2 * phi)


def image_potential(x, z):
    u = x / z
    return (digamma(u) + digamma(1 - u) + 2 * GAMMA) / (4 * z)


def image_from_green_function(x, z):
    """Half the induced potential at the charge, from the plate Green function."""
    def integrand(k):
        top = 2*np.exp(-2*k*z) - np.exp(-2*k*x) - np.exp(-2*k*(z - x))
        return 0.5 * top / (-np.expm1(-2*k*z))
    k_max = 40 / min(x, z - x)
    return quad(integrand, 1e-9, k_max, epsabs=1e-11, limit=400)[0]


def turning_point(z, height):
    return brentq(lambda x: height + image_potential(x, z),
                  0.1 / height, z / 2, xtol=1e-14, rtol=1e-14)


def action(z, height=phi):
    """WKB integral; x = x1 cosh(t)^2 removes the square-root endpoint."""
    x1 = turning_point(z, height)
    t_max = np.arccosh(np.sqrt(z / (2 * x1)))
    t = 0.5 * t_max * (NODES + 1)
    x = x1 * np.cosh(t)**2
    barrier = np.maximum(height + image_potential(x, z), 0)
    integrand = np.sqrt(2 * barrier) * x1 * np.sinh(2 * t)
    return 2 * 0.5 * t_max * np.dot(WEIGHTS, integrand)


def derivative(function, z, relative_step=1e-3):
    h = relative_step * z
    return (function(z + h) - function(z - h)) / (2 * h)


def apparent(log_current, z, relative_step=1e-3):
    return derivative(log_current, z, relative_step)**2 / 8


def log_wkb(z):
    return -2 * action(z)


def effective_height(z):
    return (action(z) / z)**2 / 2


def alpha_image(z):
    return z * (phi - effective_height(z))


def log_transmission(z):
    """Numerical wave equation; potential cut off at the band bottom."""
    k = np.sqrt(2 * band_depth)
    cut = brentq(lambda x: phi + image_potential(x, z) + band_depth,
                 0.01, z / 2, xtol=1e-14)

    def rhs(x, y):
        return [y[1], 2 * (phi + image_potential(x, z)) * y[0]]
    sol = solve_ivp(rhs, (z - cut, cut), [1 + 0j, 1j * k],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, dpsi = sol.y[:, -1]
    incoming = 0.5 * (psi + dpsi / (1j * k))
    return -2 * np.log(abs(incoming))


T_NODES, T_WEIGHTS = np.polynomial.legendre.leggauss(80)


def log_planar_current(z):
    """WKB current summed over transverse momenta; constants dropped."""
    s0 = action(z)
    scale = kappa / (2 * z)
    t = 30 * (T_NODES + 1)
    decay = [np.exp(-2 * (action(z, phi + scale * ti) - s0)) for ti in t]
    return -2 * s0 + np.log(scale * 30 * np.dot(T_WEIGHTS, decay))


# Image potential: closed form against Green-function quadrature
for x_test in (1.0, 4.0, 7.5, 12.0):
    assert abs(image_potential(x_test, 15.0)
               - image_from_green_function(x_test, 15.0)) < 1e-7
assert abs(image_potential(7.5, 15.0) + np.log(2) / 15) < 1e-12
assert abs(image_potential(0.01, 15.0) * 0.04 + 1) < 1e-4

# Flat barrier phi - alpha/z with constant alpha
z0 = 15.0
alpha_flat = np.log(2)
flat_height = phi - alpha_flat / z0


def log_flat(z):
    return -2 * z * np.sqrt(2 * (phi - alpha_flat / z))


flat_apparent = apparent(log_flat, z0)
flat_slice = np.sqrt(2 * flat_height)
flat_raise = alpha_flat / (z0 * flat_slice)
assert abs(flat_apparent - phi - alpha_flat**2/(4*z0**2*flat_height)) < 1e-6
assert abs(flat_slice + flat_raise + derivative(log_flat, z0) / 2) < 1e-6


# Bounded, non-flat lowering g(x/z)/z: no first-order term may remain
def log_bounded(z):
    g = -np.log(2) * (1 + NODES**2)
    return -2 * z * 0.5 * np.dot(WEIGHTS, np.sqrt(2 * (phi + g / z)))


z_far = 1000.0
coef_bounded = z_far * (apparent(log_bounded, z_far) - phi)
assert abs(coef_bounded) < 0.01


# Image potential: large-gap action and surviving first-order term
def action_asymptotic(z):
    return kappa*z - (np.log(16*phi*z) + 1 - GAMMA) / (2*kappa)


rest_near = action(1e3) - action_asymptotic(1e3)
rest_far = action(1e4) - action_asymptotic(1e4)
assert abs(rest_far) < 1e-3 and abs(rest_far) < 0.2 * abs(rest_near)
coef_image = z_far * (apparent(log_wkb, z_far) - phi)
assert abs(coef_image + 0.5) < 0.02
z_wave = 100.0
coef_wave = z_wave * (apparent(log_transmission, z_wave, 1e-2) - phi)
assert abs(coef_wave + 0.5) < 0.05
coef_planar = z_far * (apparent(log_planar_current, z_far) - phi)
assert abs(coef_planar - (kappa - 1) / 2) < 0.02

# Decomposition of the apparent height at the worked gap
alpha0 = alpha_image(z0)
alpha_slope = derivative(alpha_image, z0)
eff0 = effective_height(z0)
second_order = (alpha0 / z0 - alpha_slope)**2 / (4 * eff0)
app0 = apparent(log_wkb, z0)
assert abs(phi - alpha_slope + second_order - app0) < 1e-5

# Table over working distances
rows = []
for z in (12.0, 15.0, 20.0, 30.0):
    eff = effective_height(z)
    wkb = apparent(log_wkb, z)
    wave = apparent(log_transmission, z, 1e-2)
    planar = apparent(log_planar_current, z)
    lowering = phi - eff
    assert abs(wave - wkb) < 0.1 * lowering   # WKB error is a small part
    assert 0 < phi - wkb < 0.4 * lowering     # most of the lowering drops out
    assert wkb < planar                       # transverse momenta raise slope
    rows.append((z, eff, wkb, wave, planar, (phi - wkb) / lowering))

print(f"work function phi = {phi:.4f} hartree = {phi*HARTREE_EV:.3f} eV")
print(f"band depth = {band_depth:.4f} hartree")
print(f"kappa = {kappa:.4f} 1/bohr")
print(f"smallest gap with a barrier, ln2/phi = {np.log(2)/phi:.3f} bohr")
print(f"hbar^2/(8m) = {HARTREE_EV*BOHR_ANGSTROM**2/8:.4f} eV angstrom^2")
print(f"worked gap z = {z0:.1f} bohr = {z0*BOHR_ANGSTROM:.3f} angstrom")
print("-- flat barrier, alpha = ln2, worked gap --")
print(f"alpha = {alpha_flat:.4f} hartree bohr")
print(f"lowered height = {flat_height:.4f} hartree")
print(f"slope part from added slice = {flat_slice:.4f} 1/bohr")
print(f"slope part from raised barrier = {flat_raise:.4f} 1/bohr")
print(f"sum of both parts = {flat_slice+flat_raise:.4f} 1/bohr")
print(f"apparent height = {flat_apparent:.4f} hartree")
print("-- image potential, worked gap --")
print(f"potential at centre = {image_potential(z0/2, z0):.4f} hartree")
print(f"left turning point = {turning_point(z0, phi):.4f} bohr")
print(f"action S = {action(z0):.4f} (dimensionless)")
print(f"large-gap formula for S = {action_asymptotic(z0):.4f}")
print(f"dS/dz = {derivative(action, z0):.4f} 1/bohr")
print(f"effective height = {eff0:.4f} hartree = {eff0*HARTREE_EV:.3f} eV")
print(f"alpha = {alpha0:.4f} hartree bohr")
print(f"d alpha/dz = {alpha_slope:.4f} hartree")
print(f"second-order term = {second_order:.4f} hartree")
print(f"apparent height = {app0:.4f} hartree = {app0*HARTREE_EV:.3f} eV")
print(f"1/(2z) = {1/(2*z0):.4f} hartree")
print(f"with transverse momenta (WKB, constant prefactor) = {rows[1][4]*HARTREE_EV:.3f} eV")
print("-- heights in hartree; ratio = apparent/effective lowering --")
print("z/bohr  effective  WKB app.  wave app.  planar app.  ratio")
for z, eff, wkb, wave, planar, ratio in rows:
    print(f"{z:5.1f}   {eff:.4f}     {wkb:.4f}    {wave:.4f}     "
          f"{planar:.4f}       {ratio:.3f}")
print("-- z*(apparent height - phi), hartree bohr --")
print(f"bounded lowering, z = {z_far:.0f} bohr: {coef_bounded:.4f}")
print(f"image potential, WKB, z = {z_far:.0f} bohr: {coef_image:.4f}")
print(f"image potential, wave eq., z = {z_wave:.0f} bohr: {coef_wave:.4f}")
print(f"image + transverse, z = {z_far:.0f} bohr: {coef_planar:.4f}")
print(f"predicted (kappa-1)/2 = {(kappa-1)/2:.4f}")
print(f"S minus large-gap formula, z = 1000 bohr: {rest_near:.2e}")
print(f"S minus large-gap formula, z = 10000 bohr: {rest_far:.2e}")
print("all good")
```

Printed output:

```
work function phi = 0.1600 hartree = 4.354 eV
band depth = 0.2000 hartree
kappa = 0.5657 1/bohr
smallest gap with a barrier, ln2/phi = 4.332 bohr
hbar^2/(8m) = 0.9525 eV angstrom^2
worked gap z = 15.0 bohr = 7.938 angstrom
-- flat barrier, alpha = ln2, worked gap --
alpha = 0.6931 hartree bohr
lowered height = 0.1138 hartree
slope part from added slice = 0.4771 1/bohr
slope part from raised barrier = 0.0969 1/bohr
sum of both parts = 0.5739 1/bohr
apparent height = 0.1647 hartree
-- image potential, worked gap --
potential at centre = -0.0462 hartree
left turning point = 1.5668 bohr
action S = 4.9123 (dimensionless)
large-gap formula for S = 4.8871
dS/dz = 0.5054 1/bohr
effective height = 0.0536 hartree = 1.459 eV
alpha = 1.5957 hartree bohr
d alpha/dz = 0.0481 hartree
second-order term = 0.0158 hartree
apparent height = 0.1277 hartree = 3.475 eV
1/(2z) = 0.0333 hartree
with transverse momenta (WKB, constant prefactor) = 3.933 eV
-- heights in hartree; ratio = apparent/effective lowering --
z/bohr  effective  WKB app.  wave app.  planar app.  ratio
 12.0   0.0405     0.1201    0.1191     0.1410       0.334
 15.0   0.0536     0.1277    0.1274     0.1445       0.304
 20.0   0.0700     0.1355    0.1355     0.1483       0.272
 30.0   0.0906     0.1435    0.1435     0.1522       0.237
-- z*(apparent height - phi), hartree bohr --
bounded lowering, z = 1000 bohr: 0.0014
image potential, WKB, z = 1000 bohr: -0.4999
image potential, wave eq., z = 100 bohr: -0.4985
image + transverse, z = 1000 bohr: -0.2194
predicted (kappa-1)/2 = -0.2172
S minus large-gap formula, z = 1000 bohr: 4.38e-04
S minus large-gap formula, z = 10000 bohr: 4.38e-05
all good
```
